# Unitarity and the one-encounter weak-localization correction in chaotic cavities

## 1. What goes wrong with diagonal pairs

Electrons entering a cavity must leave it. If $N_1$ channels enter through lead 1, the summed reflection $R$ and transmission $T$ satisfy $R+T=N_1$. A semiclassical calculation that keeps each trajectory paired with itself and with its time reverse gives instead

$$R+T=N_1+\frac{N_1}{N},\qquad N=N_1+N_2 .$$

The excess is small beside $N_1$, but it has the same order, $N^0$, as the quantum correction to the conductance that one wants to compute. The diagonal calculation therefore cannot deliver that correction.

The assumptions are these. The cavity is two-dimensional and fully chaotic, has ideal leads, and has no mirror symmetry. Time-reversal symmetry holds, spin-orbit coupling is absent, and $N\gg1$. Averages run over energy or cavity shape. Spin enters through $G=(2e^2/h)T$.

**Amplitudes.** The amplitude from channel $a$ to channel $b$ is a sum over classical trajectories,

$$t_{ba}=\frac1{\sqrt{T_H}}\sum_\gamma A_\gamma e^{iS_\gamma/\hbar},\qquad T_H=\frac{\Omega}{2\pi\hbar}.$$

The coefficients $A_\gamma$ include the phases from caustics and walls. The energy-shell volume for cavity area $A$ is

$$\Omega=\int d^2q\,d^2p\;\delta\!\left(E-\frac{p^2}{2m}\right)=2\pi mA,$$

so the Heisenberg time is $T_H=mA/\hbar$.

**Escape rate.** An opening of width $W$ passes phase-space volume at the rate $2p_FW$, since the transverse momentum runs from $-p_F$ to $p_F$. It carries $p_FW/(\pi\hbar)$ channels, so each channel drains $2\pi\hbar$ per unit time. The escape rate is

$$\kappa=\frac{2\pi\hbar N}{\Omega}=\frac N{T_H}.$$

**Sum rule.** Ergodic motion delivers a surviving particle into channel $b$ at the rate $2\pi\hbar/\Omega=1/T_H$. The squared amplitudes are classical probabilities, so pairing $\gamma$ with itself gives

$$\langle|t_{ba}|^2\rangle=\frac1{T_H}\int_0^\infty dt\,e^{-\kappa t}=\frac1N .$$

The reverse of a trajectory from $a$ to $b$ runs from $b$ to $a$. It contributes to the same amplitude when $a=b$, and then doubles the probability to $2/N$. Hence

$$T_{\rm diag}=\frac{N_1N_2}{N},\qquad
R_{\rm diag}=\frac{N_1(N_1-1)}N+\frac{2N_1}{N}=\frac{N_1^2}{N}+\frac{N_1}{N}.$$

Adding them gives the stated excess. The extra $N_1/N$ is coherent backscattering, a real interference effect. Discarding the reversed pairs would restore the flux balance while losing this effect. What is missing is another set of pairs.

## 2. A trajectory and its partner

Suppose $\gamma$ passes a region once and later returns through nearly the same points in the opposite direction. The two close stretches form an encounter, and the path between them is a loop. A partner $\gamma'$ follows the same entrance leg, runs the loop backwards, and follows the same exit leg.

Place a section across the encounter, with coordinates $(q,p)$. Let $\gamma$ cross at $x_1$ and later at $x_2$. Time reversal $\mathcal T$ maps $(q,p)$ to $(q,-p)$. Write $y=\mathcal Tx_2$ and split the separation along the stable and unstable directions:

$$y-x_1=s\,e_s+u\,e_u,\qquad \omega(e_u,e_s)=1,\qquad \omega(a,b)=a_qb_p-a_pb_q .$$

The partner first crosses at $x_1'$. It shares its past with $x_1$, so $x_1'-x_1$ is unstable. It shares its future with $y$, so $y-x_1'$ is stable. Therefore $x_1'=x_1+u\,e_u$. The same reasoning for its second crossing $x_2'$ gives $y'\equiv\mathcal Tx_2'=x_1+s\,e_s$.

**Action difference.** Moving the ends of a path changes its action by $\int p\,dq$ at the final end minus $\int p\,dq$ at the initial end. Each channel fixes the transverse momentum at its outer end, and the action in the amplitude is the one Legendre-transformed to that momentum, so the outer ends contribute nothing. The contributions to $S'-S$ are:

- entrance leg: $\int_{x_1}^{x_1'}p\,dq$;
- loop, compared with the reversed original, which runs from $y$ to $\mathcal Tx_1$: $\int_{\mathcal Tx_1}^{x_2'}p\,dq-\int_y^{x_1'}p\,dq$;
- exit leg: $-\int_{x_2}^{x_2'}p\,dq$.

Time reversal changes the sign of $p$, so $\int_{\mathcal Tx_1}^{x_2'}p\,dq=-\int_{x_1}^{y'}p\,dq$ and $-\int_{x_2}^{x_2'}p\,dq=\int_y^{y'}p\,dq$. The sum is a closed circuit:

$$S'-S=\oint p\,dq,\qquad x_1\to x_1'\to y\to y'\to x_1 .$$

This is a parallelogram with edges $a=u\,e_u$ and $b=s\,e_s$. The two $a$ edges together give $-a_qb_p$, and the two $b$ edges give $a_pb_q$. Thus $\oint p\,dq=-\omega(a,b)=-us$, and

$$\boxed{S-S'=su}$$

to leading order in the separations.

This can be tested on partner orbits of the standard map, $q_{n+1}-2q_n+q_{n-1}=(K/2\pi)\sin2\pi q_n$, at $K=20$. For an encounter of five steps, the directly computed action difference is $-2.2921\times10^{-7}$ and the separations give $-2.2925\times10^{-7}$, in the map's dimensionless units.

## 3. Duration and number of encounters

Let $\lambda$ be the Lyapunov exponent and $c$ a classical bound on $|s|$ and $|u|$. Forward in time $|u|$ reaches $c$ after $\lambda^{-1}\ln(c/|u|)$. Backward in time $|s|$ reaches $c$ after $\lambda^{-1}\ln(c/|s|)$. The encounter lasts for their sum,

$$t_{\rm enc}=\frac1\lambda\ln\frac{c^2}{|su|}.$$

Hence $|su|$ falls by $e^{-\lambda}$ for each added unit of duration. In the same map, lengthening an encounter near the fixed point from three to five steps gives a rate of $3.0890$ per step from the actions. The linearized fixed-point motion gives the same printed value, $\operatorname{arccosh}(1+K/2)$. This is the local stretching rate of that encounter. The Lyapunov exponent of the whole map is smaller, about $\ln(K/2)\simeq2.3$ per step.

For a first crossing at time $\tau_1$, ergodicity gives the probability $ds\,du\,d\tau_2/\Omega$ for a reversed crossing at $\tau_2$ with separations in $ds\,du$. The section could stand anywhere within the encounter, so integration over crossing times counts each encounter for a time $t_{\rm enc}$. Dividing by $t_{\rm enc}$ removes this overcounting.

Let $t_1,t_2,t_3$ be the durations of entrance leg, loop and exit leg. The total duration is

$$t=t_1+t_2+t_3+2t_{\rm enc}.$$

At fixed $s,u$, changing variables from $(\tau_1,\tau_2,t)$ to $(t_1,t_2,t_3)$ has unit Jacobian, because each new time enters triangularly with coefficient one.

The two stretches lie close together compared with the openings. If the first misses an opening, so does the second. The encounter is therefore exposed to escape once, and survival has probability

$$e^{-\kappa(t-t_{\rm enc})}=e^{-\kappa(t_1+t_2+t_3+t_{\rm enc})}.$$

For transmission both legs must have positive duration. If the encounter touched the entrance, the returning stretch would leave there and the trajectory would be reflected.

The partner has nearly the same amplitude and caustic phase, so $A_\gamma A_{\gamma'}^*\simeq|A_\gamma|^2$. Summing over channel pairs gives

$$\delta T=\frac{N_1N_2}{T_H}\left(\int_0^\infty dt'\,e^{-\kappa t'}\right)^3\frac I\Omega
=\frac{N_1N_2}{T_H\kappa^3}\frac I\Omega,$$

$$I=\int_{-c}^{c}\!ds\int_{-c}^{c}\!du\;\frac{e^{isu/\hbar}e^{-\kappa t_{\rm enc}}}{t_{\rm enc}} .$$

## 4. The encounter integral

Two sign quadrants have $su>0$ and two have $su<0$, so their phases add to $4\cos(|su|/\hbar)$. In one quadrant set $x=su/c^2$ at fixed $s$. Then $du=c^2dx/s$, while $s$ runs from $cx$ to $c$. Its integral is

$$\int_{cx}^c\frac{ds}{s}=\ln\frac1x=\lambda t_{\rm enc},$$

which cancels the denominator. Also $e^{-\kappa t_{\rm enc}}=x^{\kappa/\lambda}$. With $z=\kappa/\lambda$ and $X=c^2/\hbar$,

$$I=4c^2\lambda\int_0^1dx\,\cos(Xx)\,x^z .$$

Integration by parts gives

$$I=4\hbar\lambda\sin X-4\hbar\kappa\int_0^1dx\,x^{z-1}\sin(Xx).$$

The first term comes from the sharp edge at $c$. It oscillates with $c^2/\hbar$ and averages to zero over one period. In the second term put $y=Xx$. For large $X$,

$$\int_0^1dx\,x^{z-1}\sin(Xx)=X^{-z}\int_0^Xdy\,y^{z-1}\sin y
\longrightarrow X^{-z}\,\Gamma(z)\sin\frac{\pi z}{2}.$$

Particles make many exponential separations before escape, so $z\ll1$. Then $\Gamma(z)\simeq1/z$ and $\sin(\pi z/2)\simeq\pi z/2$, with product $\pi/2$. The averaged integral is

$$I\simeq-2\pi\hbar\kappa\,e^{-\kappa\tau_E},\qquad
\tau_E=\frac1\lambda\ln\frac{c^2}{\hbar}.$$

The Ehrenfest time $\tau_E$ is the duration of an encounter with $|su|=\hbar$. Equivalently, it is the time in which a separation $\hbar/c$ grows to $c$. Random-matrix theory corresponds to $\kappa\tau_E\to0$, where $I=-2\pi\hbar\kappa$.

For $z=0.02$, averaging over one period starting at $X=1000$, quadrature gives $I/(4\hbar\lambda)=-0.02705$. The small-$z$ formula gives $-0.02736$. The difference of about 1% is the next term in $\Gamma(1+z)\simeq1-0.577z$.

The negative sign has a direct origin. Without escape the averaged integral vanishes. Escape removes weight most strongly from long encounters, which have small $|su|$ and a positive cosine. A weight that merely rises with $|su|$ would not fix the sign. It is fixed because $x^z$ rises ever more slowly: in the second term $x^{z-1}$ decreases, so each positive lobe of $\sin(Xx)$ outweighs the negative lobe after it. The integral is therefore positive and the remainder negative.

## 5. Unitarity restored

Insert $I/\Omega=-\kappa/T_H$ and $\kappa=N/T_H$:

$$\delta T=\frac{N_1N_2}{T_H}\frac{T_H^3}{N^3}\left(-\frac{N}{T_H^2}\right)
=-\frac{N_1N_2}{N^2}.$$

Reflection has $N_1^2$ channel pairs in place of $N_1N_2$, so its loop term is $-N_1^2/N^2$. Reversed partners for $a=b$ add a term of order $N_1/N^2$, which is one order smaller. The loop terms sum to

$$-\frac{N_1N_2+N_1^2}{N^2}=-\frac{N_1}{N},$$

which cancels the diagonal excess. Backscattering increases the return probability, and the loop pairs take the required flux from all outgoing channels.

At finite $\kappa\tau_E$ the loop terms carry the factor $e^{-\kappa\tau_E}$. Unitarity then requires the backscattering term to shrink by the same factor. The simple count in part 1 does not show this, because it assumes $\kappa\tau_E\ll1$.

## 6. The random-matrix value

Time reversal makes the scattering matrix symmetric, $S=S^T$. The circular orthogonal ensemble is invariant under $S\to VSV^T$ for every unitary $V$. Let $p=\langle|S_{aa}|^2\rangle$ and $r=\langle|S_{ab}|^2\rangle$ for $a\ne b$. Permutations make these values independent of the channels chosen.

Diagonal phase matrices $V$ show that averages such as $\langle S_{11}S_{22}^*\rangle$ and $\langle S_{11}S_{12}^*\rangle$ vanish. A rotation of channels 1 and 2 by $45^\circ$ gives

$$S'_{11}=\tfrac12(S_{11}+2S_{12}+S_{22}).$$

Invariance requires $p=\frac14(p+4r+p)$, so $p=2r$. Unitarity of one row gives $p+(N-1)r=1$, hence $r=1/(N+1)$ and

$$T=\frac{N_1N_2}{N+1},\qquad R=\frac{N_1(N_1+1)}{N+1}.$$

Since $1/(N+1)=1/N-1/N^2+\dots$,

$$T=\frac{N_1N_2}{N}-\frac{N_1N_2}{N^2}+O(N^{-1}),$$

$$R=\frac{N_1^2}{N}+\frac{N_1}{N}-\frac{N_1^2}{N^2}+O(N^{-1}).$$

The terms of order $N^0$ are those found from trajectories. One encounter does not supply the rest of the series.

**Broken time reversal.** Here $S$ need not be symmetric, and the ensemble is invariant under independent unitary rotations on the left and right. All $\langle|S_{ab}|^2\rangle$ equal $1/N$, so $T=N_1N_2/N$. Semiclassically, the reversed loop is no longer an allowed path with the same action. Backscattering and the loop correction disappear together.

A quantum kicked map with 80 sites and leads of 3 and 5 channels shows both cases. The size, leads and range of kick strengths were held fixed. The mean transmission is $1.668$ with time reversal and $1.868$ without it, a difference of $-0.200$. The ensembles give $-0.208$, and the one-encounter term gives $-0.234$. Agreement with $-0.208$ was required within $0.06$, which excludes zero but does not separate the last two values. The ratio of mean diagonal to off-diagonal probability is $2.00$ with time reversal and $1.00$ without it.

## 7. Dephasing

Both trajectories traverse the legs and the encounter at nearly the same times, but they pass points of the loop at different times. If phase memory is lost at rate $1/\tau_\phi$, the loop integral changes from $1/\kappa$ to $1/(\kappa+1/\tau_\phi)$. With $N_\phi=T_H/\tau_\phi$,

$$\delta T=-\frac{N_1N_2}{N(N+N_\phi)}.$$

An independent model adds a voltage probe, which absorbs electrons and returns them without phase memory. Random matrices with $N_1=N_2=8$ and $N_\phi=16$ give $-0.131$. The leading-order formula gives $-64/(16\times32)=-0.125$.

## 8. A GaAs quantum dot

Take rough typical values for a clean GaAs electron layer: density $3.0\times10^{11}\,\mathrm{cm^{-2}}$, mass $0.067\,m_e$, mobility $1.0\times10^6\,\mathrm{cm^2/Vs}$, and dephasing time $1000$ ps at $0.1$ K. The dot has area $1.143\,\mathrm{\mu m^2}$ and four channels per lead. A stadium with cap radius $400$ nm supplies the classical rates. The closed stadium has mirror axes, which part 1 excludes, so it serves only for these rates.

The Fermi wavelength is $45.8$ nm, so the channel count of part 1 gives each opening a width of $4\times45.8/2\simeq92$ nm. That count is a large-$N$ estimate. Between hard walls the fourth mode is just at cut-off at this width, and four modes propagate for widths from about 92 to 114 nm. The classical dwell time scales as $1/W$, so the ray-traced value below matches $T_H/N$ only for the width chosen here. The Heisenberg time is $661$ ps, and the dwell time is

$$\tau_D=\frac{T_H}{N}=\frac{661\ \mathrm{ps}}8\simeq82.7\ \mathrm{ps}.$$

Tracing 20,000 rays gives $83.8$ ps. The fraction left after one dwell time is $0.350$, against $0.368$ for exponential escape. The sampling error is about $0.003$, so escape from this stadium is not purely exponential. Since the mean dwell time is not shorter than $\tau_D$, the surviving fraction must lie above the exponential at other times. The cause was not isolated.

With $2e^2/h=77.48\,\mathrm{\mu S}$,

$$G_{\rm cl}=77.48\times\frac{4\times4}{8}\simeq155\ \mathrm{\mu S},$$

$$\delta G=-77.48\times\frac{4\times4}{8^2}\simeq-19.4\ \mathrm{\mu S}.$$

The full random-matrix correction is $-17.2\,\mathrm{\mu S}$, so truncation at one encounter overstates its size by about 12% here.

A real dot departs from this limit in several ways. The Lyapunov exponent is a rough estimate from the separation of neighbouring rays over ten bounces. With it, choosing $c^2=p_F\sqrt A$ gives $\tau_E\simeq21.1$ ps and a factor $e^{-21.1/82.7}\simeq0.77$. This factor depends strongly on the choice of $c$: a cut-off set by the opening width, $c^2=p_FW^2/\sqrt A$, makes the logarithm nearly zero and the factor nearly one. A quantum-sized encounter is about $\sqrt{\sqrt A/k_F}\simeq88$ nm wide, where $k_F=p_F/\hbar$. That is as wide as an opening, so the assumption in part 3 that the stretches lie close together compared with the openings is not well met in this dot. Dephasing gives $1/(1+82.7/1000)\simeq0.92$. With $c^2=p_F\sqrt A$, the two factors together reduce the one-encounter value to about $-14\,\mathrm{\mu S}$. The transport mean free path, taken from the mobility, is $8.5$ dot sizes, but an electron travels about 18 dot sizes during $\tau_D$. Remote donors scatter mostly through small angles, so the distance between scattering events of any angle is typically ten or more times shorter, about one dot size or less. The ray picture behind $\lambda$ and $\tau_E$ is then only approximate. Impurities therefore deflect many trajectories; static non-magnetic impurities preserve time reversal. For a rough spin-orbit length of $5000$ nm, the squared ratio of dot size to that length is $0.046$. The spin rotation accumulated over a full dwell time was not computed, so its neglect remains an assumption. Imperfect contacts and interactions were not sized either.

A magnetic field gives opposite phases to the two directions around the loop. Their difference is $4\pi$ times the enclosed flux in units of $h/e$. One such unit through the dot corresponds to $3.62$ mT, where a loop enclosing the dot's area once has a phase difference of $4\pi$. A difference of order one already weakens the correction, so the zero-field result requires a field well below about $3.62/(4\pi)\simeq0.3$ mT. The numerical output below lists the remaining values.

## Computed values

```
TESTS
Partner orbits: direct action difference   -2.29212e-07
Partner orbits: from s times u             -2.29251e-07
Encounter growth rate from actions         3.0890 per step
Growth rate at the fixed point             3.0890 per step
Encounter integral/(4 hbar lambda), quad.  -0.02705
Same, limit of small kappa/lambda          -0.02736
   at kappa/lambda = 0.02, c^2/hbar = 1000 and up
Tests with N1, N2                          3, 5
COE sampled mean T                         1.6657
N1 N2/(N+1)                                1.6667
Kicked cavity, reversible: mean T          1.668
Kicked cavity, not reversible: mean T      1.868
N1 N2/N                                    1.875
Kicked cavity: difference of mean T        -0.200
COE value of this difference               -0.208
One-encounter value -N1 N2/N^2             -0.234
Backscattering ratio, reversible           2.00
Backscattering ratio, not reversible       1.00
Voltage probe N1=N2=8, N_phi=16: delta T   -0.131
Dephasing formula for the same case        -0.125
GaAs DOT, INPUTS
Density 3.0e+11 cm^-2, mass 0.067 m_e
Cap radius 400 nm, channels 4 + 4
Temperature 0.1 K, dephasing time 1000 ps
Mobility 1.0e+06 cm2/Vs, spin-orbit length 5000 nm
GaAs DOT, RESULTS
Fermi wavelength                           45.8 nm
Fermi velocity                             2.372e+05 m/s
Area                                       1.143 um^2
Width of each opening                      91.5 nm
Heisenberg time                            661.3 ps
Dwell time T_H/N                           82.7 ps
Dwell time from ray tracing                83.8 ps
Rays left after one dwell time             0.350
Exponential law for that fraction          0.368
Fraction of rays transmitted               0.511
Conductance unit 2e^2/h                    77.481 uS
Diagonal excess of R+T over N1             0.500
Classical conductance                      154.96 uS
One-encounter correction to T              -0.2500
One-encounter correction to G              -19.37 uS
All-order COE correction to G              -17.22 uS
GaAs DOT, NEGLECTED EFFECTS
Lyapunov exponent (stadium)                0.237 per ps
Ehrenfest time ln(kF L)/lambda             21.1 ps
Ehrenfest factor on the correction         0.77
Dephasing factor on the correction         0.92
Correction to G with both factors          -13.9 uS
Mean free path / dot size                  8.5
Thermal energy / Fermi energy              8.0e-04
Thermal energy                             8.62 ueV
Level spacing per spin                     6.25 ueV
(Dot size / spin-orbit length)^2           0.046
Field of one flux quantum h/e in the dot   3.62 mT
```
